# Image energy of a point charge in a cubic, weakly anisotropic cell: test program

```python
"""
Image energy of a point charge q in a periodic cell with dielectric tensor eps.
Result under test, simple cubic cell of edge L, atomic units:
  E = -(alpha q^2 / 2 m L) [1 + cE*D + 2*cT*O + third order]
  m = tr(eps)/3, eps = m(1+eta), tr(eta) = 0
  D = sum of squared diagonal eta, O = sum over i<j of squared eta_ij
  cE = 2/15 - sigma/(2 alpha), cT = 2/15 + sigma/(3 alpha)
alpha: cubic Madelung constant; sigma: fourth-order angular lattice sum.
The traceless part eta has no first-order effect in any cubic lattice.
"""
import numpy as np
from scipy import constants
from scipy.special import erfc

I3 = np.eye(3)


def integer_points(nmax):
    r = np.arange(-nmax, nmax + 1)
    p = np.array(np.meshgrid(r, r, r, indexing="ij")).reshape(3, -1).T
    return p[np.any(p != 0, axis=1)].astype(float)


SMALL, LARGE = integer_points(6), integer_points(20)


def quad_form(points, tensor):
    return np.sum((points @ tensor) * points, axis=1)


def image_potential(cell, eps, split=1.0):
    """Ewald value of periodic minus isolated potential at a unit charge."""
    vol, det = abs(np.linalg.det(cell)), np.linalg.det(eps)
    gamma = split * np.sqrt(np.pi) * det ** (1 / 6) / vol ** (1 / 3)
    rho = np.sqrt(quad_form(SMALL @ cell, np.linalg.inv(eps)))
    geg = quad_form(SMALL @ (2 * np.pi * np.linalg.inv(cell).T), eps)
    real = np.sum(erfc(gamma * rho) / rho) / np.sqrt(det)
    recip = np.sum(4 * np.pi / vol * np.exp(-geg / (4 * gamma**2)) / geg)
    return (real + recip - 2 * gamma / np.sqrt(np.pi * det)
            - np.pi / (vol * gamma**2))


# Quadrature over the unit sphere
z, wz = np.polynomial.legendre.leggauss(40)
phi = 2 * np.pi * np.arange(80) / 80
Z, P = np.meshgrid(z, phi, indexing="ij")
SPHERE = np.stack([np.sqrt(1 - Z**2) * np.cos(P),
                   np.sqrt(1 - Z**2) * np.sin(P), Z], axis=-1).reshape(-1, 3)
WEIGHT = np.repeat(wz, 80) * 2 * np.pi / 80

N2 = np.sum(LARGE**2, axis=1)
KAPPA = np.sum(LARGE**4, axis=1) / N2**2 - 3 / 5
WIDTHS = np.array([0.30, 0.35, 0.40, 0.45])


def regulated_potential(eps, s):
    """Gaussian-regulated lattice sum minus integral, cube of edge 1."""
    lattice = np.sum(np.exp(-s**2 * N2) / quad_form(LARGE, eps))
    angular = np.sum(WEIGHT / quad_form(SPHERE, eps))
    return (lattice - np.sqrt(np.pi) / (2 * s) * angular) / np.pi


def to_zero_width(values):
    """Limit of zero regulator width from a polynomial in s squared."""
    return np.linalg.solve(np.vander(WIDTHS**2, increasing=True), values)[0]


def slope(f, t=0.005):
    return (8 * (f(t) - f(-t)) - f(2 * t) + f(-2 * t)) / (12 * t)


def half_curvature(f, t=0.01):
    return (-f(2 * t) + 16 * f(t) - 30 * f(0.0) + 16 * f(-t)
            - f(-2 * t)) / (24 * t**2)


def invariants(eta):
    return (np.sum(np.diag(eta)**2),
            eta[0, 1]**2 + eta[0, 2]**2 + eta[1, 2]**2)


# Lattice constants from regulated sums, and test of the Ewald expression
alpha = -to_zero_width([regulated_potential(I3, s) for s in WIDTHS])
sigma = to_zero_width([np.sum(KAPPA * np.exp(-s**2 * N2) / N2) / np.pi
                       for s in WIDTHS])
assert abs(alpha + image_potential(I3, I3)) < 1e-8
eta_gen = np.array([[0.5, 0.3, -0.2], [0.3, -0.8, 0.4], [-0.2, 0.4, 0.3]])
eps_gen = I3 + 0.25 * eta_gen
direct = to_zero_width([regulated_potential(eps_gen, s) for s in WIDTHS])
ewald = image_potential(I3, eps_gen)
assert abs(direct - ewald) < 1e-7
assert abs(image_potential(I3, eps_gen, 1.2) - ewald) < 1e-10
cE = 2 / 15 - sigma / (2 * alpha)
cT = 2 / 15 + sigma / (3 * alpha)

# Shell averages and their continuum counterpart
D, O = invariants(eta_gen)
for shell in (1, 2, 3, 5, 14):
    pick = N2 == shell
    h = quad_form(LARGE[pick], eta_gen) / shell
    k = np.mean(KAPPA[pick])
    assert abs(np.mean(h)) < 1e-12
    assert abs(np.mean(h**2) - (2/15 + k/2)*D - (4/15 - 2*k/3)*O) < 1e-12
h_sphere = quad_form(SPHERE, eta_gen)
assert abs(np.sum(WEIGHT * h_sphere)) < 1e-11
assert abs(np.sum(WEIGHT * h_sphere**2) / (4 * np.pi)
           - 2 / 15 * np.trace(eta_gen @ eta_gen)) < 1e-11

# First order: only the trace acts in cubic lattices, not in a tetragonal one
cells = {"sc": I3,
         "fcc": 0.5 * (np.ones((3, 3)) - I3),
         "bcc": 0.5 * (np.ones((3, 3)) - 2 * I3)}
traceless_slopes = []
delta = eta_gen + 0.4 * I3
for cell in cells.values():
    v0 = image_potential(cell, I3)
    free = slope(lambda t: image_potential(cell, I3 + t * eta_gen))
    full = slope(lambda t: image_potential(cell, I3 + t * delta))
    traceless_slopes.append(abs(free / v0))
    assert abs(free) < 1e-6
    assert abs(full + v0 * np.trace(delta) / 3) < 1e-6
axis_eta = np.diag([-1.0, -1.0, 2.0])
ratio = 1.1
tetra = np.diag([1.0, 1.0, ratio]) / ratio ** (1 / 3)
tetra_slope = (slope(lambda t: image_potential(tetra, I3 + t * axis_eta))
               / image_potential(tetra, I3))
assert abs(tetra_slope) > 1e-3

# Second order: curvature of the Ewald energy against the two constants
diag_eta = np.diag([1.0, -0.7, -0.3])
cube_eta = np.ones((3, 3)) - I3
for eta in (diag_eta, cube_eta, eta_gen):
    d, o = invariants(eta)
    curv = half_curvature(lambda t: image_potential(I3, I3 + t * eta))
    assert abs(curv + alpha * (cE * d + 2 * cT * o)) < 1e-5


def relative_change(eta):
    return image_potential(I3, I3 + eta) / image_potential(I3, I3) - 1


def second_order(eta):
    d, o = invariants(eta)
    return cE * d + 2 * cT * o


for eta in (axis_eta, cube_eta):
    rest = [abs(relative_change(t * eta) - second_order(t * eta))
            for t in (0.005, 0.01)]
    assert rest[1] / rest[0] > 6    # remainder is at least third order

# Second-order coefficients of scalar mean dielectric constants
t = 0.001
vals = np.diag(I3 + t * axis_eta)
geo = (1 / np.prod(vals) ** (1 / 3) - 1) / (6 * t**2)
har = (np.mean(1 / vals) - 1) / (6 * t**2)
assert abs(geo - 1 / 6) < 2e-3 and abs(har - 1 / 3) < 2e-3

# Finite Gaussian charge: regulator exp(-b^2 G^2), b = s/(2 pi) for edge 1
b_test = 0.4 / (2 * np.pi)
assert abs(regulated_potential(I3, 0.4) + alpha
           - 4 * np.pi * b_test**2) < 1e-8

# Worked example: rough typical values for wurtzite GaN
coulomb = constants.e / (4 * np.pi * constants.epsilon_0) * 1e10  # eV angstrom
hartree = constants.physical_constants["Hartree energy in eV"][0]
charge = -3
a, c = 3.19, 5.19
eps_perp, eps_par, eps_clamped = 9.5, 10.4, 5.3
edges = np.array([5 * a, 3 * np.sqrt(3) * a, 3 * c])
atoms = 8 * 5 * 3 * 3
volume = np.prod(edges)
L = volume ** (1 / 3)
eps = np.diag([eps_perp, eps_perp, eps_par])
mean = np.trace(eps) / 3
eta = eps / mean - I3


def energy(cell, tensor):
    return 0.5 * coulomb * charge**2 * image_potential(cell, tensor)


cube, ortho = L * I3, np.diag(edges)
E_mean, E_tensor = energy(cube, mean * I3), energy(cube, eps)
E_second = E_mean * (1 + second_order(eta))
E_perp, E_par = energy(cube, eps_perp * I3), energy(cube, eps_par * I3)
E_shape, E_actual = energy(ortho, mean * I3), energy(ortho, eps)
width = 1.0
E_width = 2 * np.pi * coulomb * charge**2 * width**2 / (volume * mean)
change = 0.03
E_three = energy(cube, (1 + change) * mean * I3)
E_clamped = energy(cube, eps_clamped * I3)
assert abs(E_mean + alpha * coulomb * charge**2 / (2 * mean * L)) < 1e-8
assert abs(E_tensor - E_mean) < 0.1 * min(abs(E_perp - E_mean),
                                         abs(E_par - E_mean))

print(f"alpha (simple cubic) = {alpha:.6f}")
print(f"sigma (simple cubic) = {sigma:.6f}")
print(f"cE = {cE:.6f}")
print(f"cT = {cT:.6f}")
print(f"general tensor, edge 1: regulated sum v = {direct:.8f}")
print(f"general tensor, edge 1: Ewald v = {ewald:.8f}")
print(f"largest relative traceless slope, sc fcc bcc = "
      f"{max(traceless_slopes):.1e}")
print(f"tetragonal c/a = {ratio}: relative slope dlnE/dt = {tetra_slope:.5f}")
print(f"geometric-mean coefficient per tr eta^2 = {geo:.4f}")
print(f"harmonic-mean coefficient per tr eta^2 = {har:.4f}")
print("uniaxial model: t, axis, exact dE/E, second-order dE/E")
for t in (0.02, 0.05, 0.10, 0.20):
    for name, form in (("[001]", axis_eta), ("[111]", cube_eta)):
        print(f"  {t:.2f} {name} {relative_change(t * form):.6f} "
              f"{second_order(t * form):.6f}")
print(f"GaN rough a, c = {a}, {c} angstrom; charge = {charge} e")
print(f"GaN rough eps_perp, eps_par = {eps_perp}, {eps_par}")
print(f"trace mean = {mean:.4f}; t = {eta[2, 2] / 2:.5f}")
print("cell edges = " + ", ".join(f"{x:.3f}" for x in edges)
      + f" angstrom; atoms = {atoms}")
print(f"volume = {volume:.1f} angstrom^3")
print(f"equal-volume cube edge = {L:.4f} angstrom = {L / 10:.5f} nm")
print(f"Coulomb constant e^2/(4 pi eps0) = {coulomb:.5f} eV angstrom")
print(f"E cube, trace mean = {E_mean:.6f} eV")
print(f"E cube, full tensor = {E_tensor:.6f} eV")
print(f"  the same in hartree = {E_tensor / hartree:.6f}")
print(f"E cube, second-order formula = {E_second:.6f} eV")
print(f"traceless shift, exact = {E_tensor - E_mean:.6f} eV")
print(f"traceless shift, second order = {E_second - E_mean:.6f} eV")
print(f"E with eps_perp alone = {E_perp:.6f} eV")
print(f"  error against full tensor = {E_perp - E_tensor:.6f} eV")
print(f"E with eps_par alone = {E_par:.6f} eV")
print(f"  error against full tensor = {E_par - E_tensor:.6f} eV")
print(f"E actual cell, trace mean = {E_shape:.6f} eV")
print(f"E actual cell, full tensor = {E_actual:.6f} eV")
print(f"  shape shift at trace mean = {E_shape - E_mean:.6f} eV")
print(f"  traceless shift in actual cell = {E_actual - E_shape:.6f} eV")
print(f"shift for charge width {width} angstrom = {E_width:.6f} eV")
print(f"shift for eps raised by {100 * change:.0f} percent = "
      f"{E_three - E_mean:.6f} eV")
print(f"E clamped ions, rough eps {eps_clamped} = {E_clamped:.6f} eV")
print("all assertions hold")
```

It prints:

```
alpha (simple cubic) = 2.837297
sigma (simple cubic) = 0.531000
cE = 0.039758
cT = 0.195717
general tensor, edge 1: regulated sum v = -2.86670139
general tensor, edge 1: Ewald v = -2.86670140
largest relative traceless slope, sc fcc bcc = 2.2e-10
tetragonal c/a = 1.1: relative slope dlnE/dt = 0.09862
geometric-mean coefficient per tr eta^2 = 0.1666
harmonic-mean coefficient per tr eta^2 = 0.3330
uniaxial model: t, axis, exact dE/E, second-order dE/E
  0.02 [001] 0.000097 0.000095
  0.02 [111] 0.000463 0.000470
  0.05 [001] 0.000611 0.000596
  0.05 [111] 0.002843 0.002936
  0.10 [001] 0.002460 0.002386
  0.10 [111] 0.011094 0.011743
  0.20 [001] 0.009580 0.009542
  0.20 [111] 0.043035 0.046972
GaN rough a, c = 3.19, 5.19 angstrom; charge = -3 e
GaN rough eps_perp, eps_par = 9.5, 10.4
trace mean = 9.8000; t = 0.03061
cell edges = 15.950, 16.576, 15.570 angstrom; atoms = 360
volume = 4116.4 angstrom^3
equal-volume cube edge = 16.0266 angstrom = 1.60266 nm
Coulomb constant e^2/(4 pi eps0) = 14.39965 eV angstrom
E cube, trace mean = -1.170584 eV
E cube, full tensor = -1.170850 eV
  the same in hartree = -0.043028
E cube, second-order formula = -1.170845 eV
traceless shift, exact = -0.000266 eV
traceless shift, second order = -0.000262 eV
E with eps_perp alone = -1.207550 eV
  error against full tensor = -0.036700 eV
E with eps_par alone = -1.103050 eV
  error against full tensor = 0.067800 eV
E actual cell, trace mean = -1.169396 eV
E actual cell, full tensor = -1.168106 eV
  shape shift at trace mean = 0.001187 eV
  traceless shift in actual cell = 0.001290 eV
shift for charge width 1.0 angstrom = 0.020185 eV
shift for eps raised by 3 percent = 0.034095 eV
E clamped ions, rough eps 5.3 = -2.164476 eV
all assertions hold
```
